# Quantum correction to thermionic emission over a parabolic barrier top: test program

```python
# RESULT UNDER TEST: a parabolic barrier top V0 - m w^2 x^2/2 multiplies the
# classical thermionic current by u/sin(u), u = hbar w/(2 k_B T) < pi.
# J: current density; T(E): transmission; eps: energy measured from the top;
# beta = 1/(k_B T); F: field; phi: barrier before image lowering; d: gap.
# Atomic units (hbar = m_e = e = 1) are used inside; conversions when printing.
# Image-barrier example: vacuum-like air gap (kappa = 1, mass = 1), rough values.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import minimize_scalar
from scipy.special import expit, gamma

hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr_m = const.physical_constants["Bohr radius"][0]
bohr_ang = bohr_m * 1e10
field_au_mvcm = const.physical_constants["atomic unit of electric field"][0] / 1e8
time_au = const.physical_constants["atomic unit of time"][0]
current_au_acm2 = const.e / time_au / bohr_m**2 / 1e4
kelvin_au = const.k / const.e / hartree_ev


def enhancement(u):
    return u / np.sin(u)


def solve_transmission(potential, energies, x_left, x_right, steps):
    """Integrate psi'' = 2(V-E)psi leftward from an outgoing wave (mass 1)."""
    x = np.linspace(x_right, x_left, 2 * steps + 1)
    v = potential(x)
    h = x[2] - x[0]

    def local_wave(x0):
        dx = 1e-3
        low, mid, high = potential(np.array([x0 - dx, x0, x0 + dx]))
        k = np.sqrt(2 * (energies - mid))
        return k, -(high - low) / (2 * dx) / k

    k, dk = local_wave(x_right)
    psi = (1 / np.sqrt(k)).astype(complex)
    der = (1j * k - dk / (2 * k)) * psi
    for j in range(steps):
        qa = 2 * (v[2 * j] - energies)
        qm = 2 * (v[2 * j + 1] - energies)
        qb = 2 * (v[2 * j + 2] - energies)
        a1, b1 = der, qa * psi
        a2, b2 = der + h / 2 * b1, qm * (psi + h / 2 * a1)
        a3, b3 = der + h / 2 * b2, qm * (psi + h / 2 * a2)
        a4, b4 = der + h * b3, qb * (psi + h * a3)
        psi = psi + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
        der = der + h / 6 * (b1 + 2 * b2 + 2 * b3 + b4)
    k, dk = local_wave(x_left)
    incoming = (np.sqrt(k) * psi - 1j * (der + dk / (2 * k) * psi) / np.sqrt(k)) / 2
    return 1 / np.abs(incoming)**2


# Test: parabolic transmission from the Schroedinger equation (unit w).
test_eps = np.array([-0.8, -0.4, -0.1, 0.0, 0.2, 0.6])
t_solved = solve_transmission(lambda x: -x**2 / 2, test_eps, -12.0, 12.0, 6000)
t_formula = expit(2 * np.pi * test_eps)
parabola_error = np.max(np.abs(t_solved / t_formula - 1))
assert parabola_error < 2e-3  # finite-distance WKB boundary waves

# Test: Mellin-type transform used to obtain the two exit amplitudes.
log_p = np.linspace(-60, 5.5, 131001)
for sign in (-1, 1):
    s_power, z = 0.5 - 0.3j, 0.2 + sign * 1j
    direct = simpson(np.exp(s_power * log_p - z * np.exp(log_p)), x=log_p)
    assert abs(direct / (gamma(s_power) * z**(-s_power)) - 1) < 1e-5

# Test: full momentum-space current with Fermi occupation (m = k_B T = 1).
mu, top = 15.0, 40.0
k_perp = np.linspace(0, 9, 601)


def momentum_current(kx, transmission):
    occupation = expit(mu - kx[:, None]**2 / 2 - k_perp[None, :]**2 / 2)
    transverse = simpson(2 * np.pi * k_perp * occupation, x=k_perp, axis=1)
    return 2 / (2 * np.pi)**3 * simpson(kx * transmission * transverse, x=kx)


kx_over = np.linspace(np.sqrt(2 * top), np.sqrt(4 * top), 3001)
classical = momentum_current(kx_over, np.ones_like(kx_over))
assert abs(classical / (np.exp(mu - top) / (2 * np.pi**2)) - 1) < 1e-4
kx_all = np.linspace(0, np.sqrt(4 * top), 3001)
factor_errors = []
for u_test in (0.6, 1.3, 2.2):
    t_top = expit(np.pi * (kx_all**2 / 2 - top) / u_test)
    ratio = momentum_current(kx_all, t_top) / classical
    factor_errors.append(abs(ratio / enhancement(u_test) - 1))
assert max(factor_errors) < 2e-4  # finite Fermi depth and quadrature


def sech_factor(height, u):
    """Thermal factor of height*sech^2 with unit w, exact transmission."""
    beta_w = 2 * u
    energy = np.linspace(1e-9, height + 40 / beta_w, 80001)
    b = 2 * np.pi * np.sqrt(height * energy)
    c = np.pi / 2 * np.sqrt(16 * height**2 - 1)
    log_odds = 2 * (c - b + np.log1p(np.exp(-2 * c)) - np.log(-np.expm1(-2 * b)))
    exponent = -beta_w * (energy - height) - np.logaddexp(0, log_odds)
    return beta_w * simpson(np.exp(exponent), x=energy)


# Test: approach of a finite smooth barrier to the law, and failure past pi.
sech_80, sech_160 = sech_factor(80, 2.0), sech_factor(160, 2.0)
error_ratio = (sech_80 - enhancement(2.0)) / (sech_160 - enhancement(2.0))
assert 1.8 < error_ratio < 2.2
deep_10, deep_20 = sech_factor(10, 4.0), sech_factor(20, 4.0)
assert deep_20 > 10 * deep_10
small_u = 0.1
assert abs((enhancement(small_u) - 1) / (small_u**2 / 6) - 1) < 0.01

# Example inputs: rough values for an air gap between copper lines.
phi_ev, field_mvcm, gap_ang, temperature = 4.5, 1.0, 200.0, 400.0
band_depth_ev = 7.0  # metal band bottom below its Fermi level, rough
phi = phi_ev / hartree_ev
field = field_mvcm / field_au_mvcm
gap = gap_ang / bohr_ang
kt = temperature * kelvin_au
beta = 1 / kt
x_top = 1 / (2 * np.sqrt(field))
lowering = np.sqrt(field)
omega = 2 * field**0.75
u = omega * beta / 2
factor = enhancement(u)


def image_one(x):
    return -field * x - 1 / (4 * x)


def image_energy_two(x):
    n = np.arange(1, 201)[:, None] * gap
    x = np.atleast_1d(x)
    return -1 / (4 * x) - 0.5 * np.sum(x**2 / (n * (n**2 - x**2)), axis=0)


# Test: numerical maximum and curvature; mirror symmetry of the two-plate image.
found = minimize_scalar(lambda x: -image_one(x), bounds=(5, 150), method="bounded",
                        options={"xatol": 1e-9})
dx = 0.05
curvature = (image_one(found.x + dx) + image_one(found.x - dx)
             - 2 * image_one(found.x)) / dx**2
assert abs(found.x / x_top - 1) < 1e-4
assert abs(found.fun / lowering - 1) < 1e-8
assert abs(np.sqrt(-curvature) / omega - 1) < 1e-4
mirror = image_energy_two(np.array([0.2 * gap, 0.8 * gap]))
assert abs(mirror[0] / mirror[1] - 1) < 1e-4

# Model barrier shape: image potential cut off abruptly at the metal band bottom.
# The factors it gives depend on the band depth and on the abruptness of the cutoff.
bottom = -(phi_ev + band_depth_ev) / hartree_ev


def barrier_one(x):
    return np.maximum(image_one(x), bottom)


def barrier_two(x):
    floor = np.where(x < gap / 2, bottom, bottom - field * gap)
    return np.maximum(image_energy_two(x) - field * x, floor)


eps = np.linspace(-0.35, 0.60, 381) / hartree_ev


def thermal_average(potential, v_top, x_right, steps):
    t = solve_transmission(potential, v_top + eps, 0.1, x_right, steps)
    weight = beta * np.exp(-beta * eps) * t
    assert weight[0] < 1e-3 * weight.max()
    return simpson(weight, x=eps)


one_coarse = thermal_average(barrier_one, -lowering, 800.0, 16000)
one_plate = thermal_average(barrier_one, -lowering, 800.0, 32000)
assert abs(one_plate / one_coarse - 1) < 2e-3
found_two = minimize_scalar(lambda x: -barrier_two(np.array([x]))[0],
                            bounds=(5, 150), method="bounded")
top_two = -found_two.fun
two_plate = thermal_average(barrier_two, top_two, gap - 0.1, 16000)
top_shift = top_two + lowering
two_plate_total = two_plate * np.exp(-beta * top_shift)

# Absolute current and the share that crosses below the parabolic top.
j_classical = np.exp(-beta * (phi - lowering)) / (2 * np.pi**2 * beta**2)
below = np.linspace(-30 * omega, 0, 20001)
below_weight = beta * np.exp(-beta * below - np.logaddexp(0, -2 * np.pi * below / omega))
share_below = simpson(below_weight, x=below) / factor

# Direct WKB tunnelling across the whole gap from below the Fermi level.
x_gap = np.linspace(0.1, gap - 0.1, 4001)
v_gap = phi + barrier_two(x_gap)
e_deep = np.linspace(-1, 0, 201) / hartree_ev
action = np.array([simpson(np.sqrt(2 * np.maximum(v_gap - e, 0)), x=x_gap)
                   for e in e_deep])
supply = kt * np.logaddexp(0, -beta * e_deep)
j_direct = simpson(supply * np.exp(-2 * action), x=e_deep) / (2 * np.pi**2)

gas_density = const.atm / (const.k * temperature)
cross_section_ang2 = 10.0  # rough electron-molecule cross-section
gas_path_ang = 1e10 / (gas_density * cross_section_ang2 * 1e-20)
area_cm2 = 1e-8
wait_s = const.e / (j_classical * factor * current_au_acm2 * area_cm2)

print("TESTS")
print(f"parabola: largest relative error of T = {parabola_error:.1e}")
print(f"3D current: largest relative error of u/sin u = {max(factor_errors):.1e}")
print(f"sech^2, u=2: factor at height 80 w = {sech_80:.5f}")
print(f"sech^2, u=2: factor at height 160 w = {sech_160:.5f}")
print(f"parabola, u=2: factor = {enhancement(2.0):.5f}")
print(f"sech^2 error ratio on doubling height = {error_ratio:.3f}")
print(f"sech^2, u=4: factor at height 10 w = {deep_10:.3g}")
print(f"sech^2, u=4: factor at height 20 w = {deep_20:.3g}")
print("EXAMPLE INPUTS (rough air-gap values)")
print(f"barrier before lowering = {phi_ev:.1f} eV")
print(f"metal band depth below Fermi level = {band_depth_ev:.1f} eV")
print(f"field = {field_mvcm:.1f} MV/cm")
print(f"gap = {gap_ang:.0f} angstrom")
print(f"voltage across gap = {field * gap * hartree_ev:.2f} V")
print(f"temperature = {temperature:.0f} K")
print("EXAMPLE RESULTS")
print(f"k_B T = {kt * hartree_ev:.5f} eV")
print(f"barrier-top position = {x_top * bohr_ang:.2f} angstrom")
print(f"barrier-top position, converted = {x_top * bohr_ang / 10:.3f} nm")
print(f"image lowering = {lowering * hartree_ev:.4f} eV")
print(f"lowered barrier = {(phi - lowering) * hartree_ev:.4f} eV")
print(f"hbar w = {omega * hartree_ev:.5f} eV")
print(f"u = {u:.4f}")
print(f"enhancement u/sin u = {factor:.4f}")
print(f"small-u estimate 1+u^2/6 = {1 + u**2 / 6:.4f}")
print(f"share crossing below the top = {share_below:.4f}")
print(f"temperature where u=pi = {omega / (2 * np.pi * kelvin_au):.1f} K")
print(f"classical current = {j_classical * current_au_acm2:.3e} A/cm2")
print(f"parabolic current = {j_classical * factor * current_au_acm2:.3e} A/cm2")
print(f"mean wait per electron from 1 um2 = {wait_s:.2e} s")
for f_show in (0.5, 2.0):
    w_show = 2 * (f_show / field_au_mvcm)**0.75
    u_show = w_show * beta / 2
    print(f"at {f_show:.1f} MV/cm: u = {u_show:.4f}, factor = {enhancement(u_show):.4f}")
print("NEGLECTED EFFECTS")
print(f"image barrier with metal, one plate: factor = {one_plate:.4f}")
print(f"one plate divided by parabolic factor = {one_plate / factor:.4f}")
print(f"second plate: shift of barrier top = {top_shift * hartree_ev:.6f} eV")
print(f"two plates, including shift: factor = {two_plate_total:.4f}")
print(f"two plates divided by parabolic factor = {two_plate_total / factor:.4f}")
print(f"direct tunnelling below Fermi level = {j_direct * current_au_acm2:.2e} A/cm2")
print(f"gas cross-section, rough input = {cross_section_ang2:.0f} angstrom^2")
print(f"electron path in gas at 1 atm = {gas_path_ang:.0f} angstrom")
print(f"current factor for 0.1 eV lower work function = {np.exp(0.1 / hartree_ev / kt):.1f}")
print(f"field where u=pi at this temperature = {field_mvcm * (np.pi / u)**(4 / 3):.2f} MV/cm")
print("verified")
```

Printed output:

```
TESTS
parabola: largest relative error of T = 2.8e-05
3D current: largest relative error of u/sin u = 1.9e-05
sech^2, u=2: factor at height 80 w = 2.19361
sech^2, u=2: factor at height 160 w = 2.19652
parabola, u=2: factor = 2.19950
sech^2 error ratio on doubling height = 1.978
sech^2, u=4: factor at height 10 w = 1.03e+03
sech^2, u=4: factor at height 20 w = 5.69e+04
EXAMPLE INPUTS (rough air-gap values)
barrier before lowering = 4.5 eV
metal band depth below Fermi level = 7.0 eV
field = 1.0 MV/cm
gap = 200 angstrom
voltage across gap = 2.00 V
temperature = 400 K
EXAMPLE RESULTS
k_B T = 0.03447 eV
barrier-top position = 18.97 angstrom
barrier-top position, converted = 1.897 nm
image lowering = 0.3795 eV
lowered barrier = 4.1205 eV
hbar w = 0.08962 eV
u = 1.3000
enhancement u/sin u = 1.3492
small-u estimate 1+u^2/6 = 1.2817
share crossing below the top = 0.3999
temperature where u=pi = 165.5 K
classical current = 2.331e-45 A/cm2
parabolic current = 3.145e-45 A/cm2
mean wait per electron from 1 um2 = 5.09e+33 s
at 0.5 MV/cm: u = 0.7730, factor = 1.1070
at 2.0 MV/cm: u = 2.1864, factor = 2.6780
NEGLECTED EFFECTS
image barrier with metal, one plate: factor = 1.0496
one plate divided by parabolic factor = 0.7780
second plate: shift of barrier top = -0.000392 eV
two plates, including shift: factor = 1.0512
two plates divided by parabolic factor = 0.7791
direct tunnelling below Fermi level = 1.60e-153 A/cm2
gas cross-section, rough input = 10 angstrom^2
electron path in gas at 1 atm = 5450 angstrom
current factor for 0.1 eV lower work function = 18.2
field where u=pi at this temperature = 3.24 MV/cm
verified
```
